## Summation of the Coulomb partial-wave series

### Conventions and statement

Two spinless point charges $Z_1e$ and $Z_2e$, with reduced mass $\mu$ and centre-of-mass energy $E=\hbar^2k^2/2\mu>0$, obey the nonrelativistic Schrödinger equation with $V(r)=Z_1Z_2e^2/4\pi\varepsilon_0r$ at every distance. The Sommerfeld parameter

$$\eta=\frac{Z_1Z_2e^2\mu}{4\pi\varepsilon_0\hbar^2k}$$

is real and nonzero, and it is positive for repulsion. With $\theta$ the centre-of-mass scattering angle, we abbreviate

$$a=i\eta,\qquad x=\cos\theta,\qquad s=\sin^2\frac{\theta}{2}=\frac{1-x}{2}.$$

The regular reduced radial function behaves at large $r$ as $\sin(kr-\eta\ln 2kr-l\pi/2+\sigma_l)$, with $\sigma_l=\arg\Gamma(l+1+i\eta)$. The partial-wave $S$-matrix elements are therefore

$$S_l=e^{2i\sigma_l}=\frac{\Gamma(l+1+a)}{\Gamma(l+1-a)},\qquad |S_l|=1. \tag{1}$$

In the same phase convention the Rutherford amplitude, the coefficient of the outgoing wave $e^{i(kr-\eta\ln 2kr)}/r$, is

$$f_C(\theta)=-\frac{\eta S_0}{2k}\,s^{-1-i\eta},\qquad\text{that is,}\qquad 2ikf_C=-aS_0\,s^{-1-a}. \tag{2}$$

The task is to recover (2) from the partial-wave series

$$f(\theta)=\frac{1}{2ik}\sum_{l=0}^\infty(2l+1)S_lP_l(x). \tag{3}$$

As a series of numbers, (3) diverges at every angle. For $0<\theta<\pi$, Laplace's formula

$$P_l(\cos\theta)=\sqrt{\frac{2}{\pi l\sin\theta}}\,\cos\left[\left(l+\tfrac12\right)\theta-\frac{\pi}{4}\right]+O(l^{-3/2})$$

shows that the terms oscillate within an envelope that grows as $l^{1/2}$. At $\theta=0$ and $\theta=\pi$ their modulus is $2l+1$. In neither case do they tend to zero.

The series does have a meaning when it is integrated term by term against a smooth function. We call $\varphi(x)$ a *test function* if it is infinitely differentiable on $[-1,1]$ and vanishes in a neighbourhood of the forward point $x=1$. Its Legendre moments are

$$\varphi_l=\int_{-1}^1\varphi(x)P_l(x)\,dx .$$

The operator $L=\frac{d}{dx}(1-x^2)\frac{d}{dx}$ satisfies $LP_l=-l(l+1)P_l$, and the factor $1-x^2$ removes the boundary terms when $L$ is moved from one function to another by parts. For $l\ge1$ and every positive integer $m$,

$$\varphi_l=\frac{(-1)^m}{[l(l+1)]^m}\int_{-1}^1P_l\,L^m\varphi\,dx .$$

Since $|P_l|\le1$ on $[-1,1]$, the moments fall faster than any power of $l$. The sum $\sum(2l+1)S_l\varphi_l$ thus converges absolutely, is bounded in terms of finitely many derivatives of $\varphi$, and defines a distribution. Evaluating the expansion $\varphi=\sum(l+\frac12)\varphi_lP_l$ at $x=1$ gives $\sum(2l+1)\varphi_l=2\varphi(1)=0$. Hence writing $S_l-1$ in place of $S_l$ in (3) yields the same distribution for $\theta\ne0$.

The result has three parts.

**(A)** For $\theta\neq0$ the series (3) equals $f_C$ as a distribution: for every test function,

$$\frac{1}{2ik}\sum_{l=0}^\infty(2l+1)S_l\,\varphi_l=\int_{-1}^1f_C\,\varphi\,dx. \tag{4}$$

**(B)** The reduced coefficients

$$b_l=(2l+1)S_l-(l+1)S_{l+1}-lS_{l-1}, \tag{5}$$

in which the last term is absent for $l=0$, have the closed form and large-$l$ behaviour

$$b_l=2\eta^2(2l+1)\frac{\Gamma(l+a)}{\Gamma(l+2-a)}=4\eta^2\,l^{2i\eta-1}\left[1+O(1/l)\right]. \tag{6}$$

**(C)** For $0<\theta\le\pi$ the reduced series converges in the ordinary sense, and

$$(1-\cos\theta)f_C(\theta)=\frac{1}{2ik}\sum_{l=0}^\infty b_lP_l(\cos\theta). \tag{7}$$

### First derivation: recurrence and orthogonal expansion

This route multiplies the series by $1-x$, proves that the new series converges, and identifies its coefficients as the Legendre coefficients of a bounded function.

**Multiplication by $1-x$.** Define the partial sums

$$F_N=\sum_{l=0}^N(2l+1)S_lP_l,\qquad G_N=\sum_{l=0}^Nb_lP_l .$$

Insert the recurrence

$$(2l+1)\,xP_l=(l+1)P_{l+1}+lP_{l-1} \tag{8}$$

into $xF_N$ and shift the indices. The first term on the right of (8) contributes $lS_{l-1}P_l$ for $1\le l\le N+1$, and the second contributes $(l+1)S_{l+1}P_l$ for $0\le l\le N-1$. Subtracting both from $F_N$ gives

$$(1-x)F_N=G_N+(N+1)\left(S_{N+1}P_N-S_NP_{N+1}\right). \tag{9}$$

No property of the $S_l$ has been used, so (9) holds for any sequence, with $b_l$ formed according to (5).

**The coefficients.** From (1) and $\Gamma(z+1)=z\Gamma(z)$,

$$S_{l+1}=\frac{l+1+a}{l+1-a}\,S_l,\qquad S_{l-1}=\frac{l-a}{l+a}\,S_l .$$

Writing (5) as $(l+1)(S_l-S_{l+1})+l(S_l-S_{l-1})$, we find

$$\frac{b_l}{S_l}=-\frac{2a(l+1)}{l+1-a}+\frac{2al}{l+a}=\frac{-2a^2(2l+1)}{(l+a)(l+1-a)} .$$

Since $-a^2=\eta^2$, this is $b_l=(2l+1)c_l$ with

$$c_l=\frac{2\eta^2S_l}{(l+a)(l+1-a)}=2\eta^2\,\frac{\Gamma(l+a)}{\Gamma(l+2-a)}. \tag{10}$$

Stirling's formula gives $\Gamma(l+p)/\Gamma(l+q)=l^{p-q}[1+O(1/l)]$ for fixed $p$ and $q$. Here $p-q=2a-2$, and (B) follows.

**Convergence.** The moduli $|b_l|$ fall as $1/l$, so the bound $|P_l|\le1$ does not by itself establish convergence. We sum by parts. For the constant sequence $S_l=1$ all the coefficients (5) vanish, and (9) becomes

$$D_N\equiv\sum_{l=0}^N(2l+1)P_l=\frac{(N+1)(P_N-P_{N+1})}{1-x},\qquad |D_N|\le\frac{2(N+1)}{1-x}.$$

Because $b_lP_l=c_l(D_l-D_{l-1})$, a block of terms of the reduced series can be written

$$\sum_{l=N+1}^Mb_lP_l=c_{M+1}D_M-c_{N+1}D_N+\sum_{l=N+1}^M(c_l-c_{l+1})D_l .$$

Equation (10) gives $c_l-c_{l+1}=2(1-a)c_l/(l+2-a)$. Together with $|S_l|=1$ and $|n\pm a|\ge n$ for $n>0$, it implies for $l\ge1$

$$|c_l|\le\frac{2\eta^2}{l(l+1)},\qquad |c_l-c_{l+1}|\le\frac{4\eta^2\sqrt{1+\eta^2}}{l(l+1)(l+2)} .$$

As $M\to\infty$ the term $c_{M+1}D_M$ vanishes and the last sum converges absolutely. Using $\sum_{l>N}1/[l(l+2)]<1/(N+1)$, we obtain

$$\left|\sum_{l=N+1}^\infty b_lP_l\right|\le\frac{4\eta^2\left(1+2\sqrt{1+\eta^2}\right)}{(1-x)(N+1)}. \tag{11}$$

The reduced series therefore converges uniformly on every interval $-1\le x\le1-\delta$ with $\delta>0$. Its sum is continuous on $[-1,1)$, the backward direction included.

**Identification of the sum.** Consider

$$G(x)=2ik(1-x)f_C=-2aS_0\,s^{-a}.$$

Its modulus is the constant $2|\eta|$, so $G$ is square integrable. Its Legendre coefficients are $\frac{2l+1}{2}\int_{-1}^1GP_l\,dx=(2l+1)\int_0^1GP_l\,ds$. In the variable $s$, Rodrigues' formula reads

$$P_l(1-2s)=\frac{1}{l!}\frac{d^l}{ds^l}\left[s^l(1-s)^l\right].$$

We integrate by parts $l$ times. Every boundary term contains at least one factor $1-s$ at the upper end and is of order $|s^{1-a}|=s$ at the lower end, so all of them vanish. The $l$ derivatives of $s^{-a}$, with the sign $(-1)^l$ from the integrations, give $a(a+1)\cdots(a+l-1)\,s^{-a-l}$. What remains is a beta integral:

$$\int_0^1s^{-a}P_l\,ds=\frac{\Gamma(l+a)}{l!\,\Gamma(a)}\int_0^1s^{-a}(1-s)^l\,ds=\frac{\Gamma(l+a)\,\Gamma(1-a)}{\Gamma(a)\,\Gamma(l+2-a)}. \tag{12}$$

Multiply by $-2aS_0(2l+1)$ and use $S_0\Gamma(1-a)/\Gamma(a)=a$. The $l$th Legendre coefficient of $G$ is then

$$-2a^2(2l+1)\frac{\Gamma(l+a)}{\Gamma(l+2-a)}=b_l .$$

By the completeness of the Legendre polynomials, $G_N$ tends to $G$ in the mean square. By (11) it also tends uniformly to a continuous function on $[-1,1-\delta]$. The two limits agree almost everywhere, and since both are continuous there, they agree at every point. As $\delta$ is arbitrary, (C) is proved.

**Return to the original series.** If $\varphi$ is a test function, so is $\psi=\varphi/(1-x)$, because $\varphi$ vanishes near $x=1$. The recurrence (8) relates their moments:

$$(2l+1)\varphi_l=(2l+1)\psi_l-(l+1)\psi_{l+1}-l\psi_{l-1}.$$

Multiply by $S_l$ and sum. The rapid decrease of $\psi_l$ permits the indices to be shifted with no boundary term left over, so

$$\sum_{l=0}^\infty(2l+1)S_l\varphi_l=\sum_{l=0}^\infty b_l\psi_l=\int_{-1}^1G\,\psi\,dx=2ik\int_{-1}^1f_C\,\varphi\,dx .$$

The second equality uses the uniform convergence of $G_N$ on the support of $\psi$. This proves (A).

### Second derivation: generating function and Abel summation

This route starts afresh from (1). It writes $S_l$ as a superposition of powers $t^l$, sums over $l$ under the integral sign, and evaluates the resulting integral.

**An integral for $S_l$.** Let $a$ be complex for the moment. For $-1<\operatorname{Re}a<0$, Euler's beta integral gives

$$S_l=\int_0^1w(t)\,t^l\,dt,\qquad w(t)=\frac{t^a(1-t)^{-2a-1}}{\Gamma(-2a)} .$$

At $a=i\eta$ this integral does not converge at $t=1$. Subtracting the case $l=0$ supplies a factor that vanishes there:

$$S_l=S_0+\int_0^1w(t)\,(t^l-1)\,dt. \tag{13}$$

Both sides of (13) are analytic in the strip $-1<\operatorname{Re}a<\frac12$, so by the identity theorem the equation holds throughout it. We now return to $a=i\eta$, for which $(1-t)|w(t)|$ is a constant.

**The damped series.** For $0\le t<1$ the generating function of the Legendre polynomials is

$$g(t)=\sum_{l=0}^\infty t^lP_l(x)=\left[(1-t)^2+4st\right]^{-1/2},$$

where $1-2xt+t^2$ has been expressed through $s$. Applying $1+2t\,d/dt$ gives

$$K(t)=\sum_{l=0}^\infty(2l+1)t^lP_l(x)=\frac{1-t^2}{\left[(1-t)^2+4st\right]^{3/2}}. \tag{14}$$

For $0<\rho<1$ define the absolutely convergent series

$$A_\rho(x)=\sum_{l=0}^\infty(2l+1)\rho^lS_lP_l(x).$$

Insert (13). Since $|t^l-1|\le l(1-t)$, the integrands are bounded by a constant times the summable sequence $l(2l+1)\rho^l$. Sum and integral may be interchanged, and

$$A_\rho=S_0K(\rho)+\int_0^1w(t)\left[K(\rho t)-K(\rho)\right]dt. \tag{15}$$

**Removal of the damping.** Let $x\le1-\delta$ with $\delta>0$. For $0\le t\le1$,

$$(1-t)^2+4st\ge s(1+t)^2\ge\delta/2 .$$

The closed forms of $g$ and $K$ and their first two derivatives in $t$ are therefore bounded on $0\le t\le1$, uniformly in $x$, and $K(1)=0$. The first term of (15) is thus $O(1-\rho)$. The bracket equals $-\int_t^1\rho K'(\rho\tau)\,d\tau$, so it differs from its value $K(t)$ at $\rho=1$ by at most a constant times $(1-\rho)(1-t)$. The factor $1-t$ cancels the growth of $w$, with the result

$$A_\rho=A+O(1-\rho),\qquad A=\int_0^1w(t)K(t)\,dt, \tag{16}$$

uniformly for $-1\le x\le1-\delta$.

**Evaluation.** Substitute $u=(1-t)^2/4t$, which falls from $\infty$ to $0$ as $t$ runs from $0$ to $1$. Then

$$du=-\frac{1-t^2}{4t^2}\,dt,\qquad (1-t)^2+4st=4t(u+s),$$

and the two factors of the integrand become

$$K\,dt=-\frac{t^{1/2}\,du}{2(u+s)^{3/2}},\qquad w=\frac{t^{-1/2}(4u)^{-a-1/2}}{\Gamma(-2a)} .$$

The powers of $t$ cancel. Scaling $u$ by $s$ leaves a beta integral on the half-line:

$$A=\frac{4^{-a-1}}{\Gamma(-2a)}\int_0^\infty\frac{u^{-a-1/2}\,du}{(u+s)^{3/2}}=\frac{4^{-a-1}\,\Gamma(\frac12-a)\,\Gamma(1+a)}{\Gamma(-2a)\,\Gamma(\frac32)}\,s^{-1-a}.$$

Legendre's duplication formula, $\Gamma(-2a)=2^{-2a-1}\pi^{-1/2}\,\Gamma(-a)\Gamma(\frac12-a)$, and $\Gamma(\frac32)=\sqrt\pi/2$ reduce this to

$$A=\frac{\Gamma(1+a)}{\Gamma(-a)}\,s^{-1-a}=-aS_0\,s^{-1-a}=2ikf_C. \tag{17}$$

The Abel sum of (3) is thus the Rutherford amplitude, in modulus and in phase. For a test function, the absolute convergence of $\sum(2l+1)S_l\varphi_l$ and the uniformity of (16) on the support of $\varphi$ give

$$\sum_{l=0}^\infty(2l+1)S_l\varphi_l=\lim_{\rho\to1^-}\int_{-1}^1A_\rho\,\varphi\,dx=2ik\int_{-1}^1f_C\,\varphi\,dx,$$

which is (A).

**The reduced coefficients.** Insert (13) into (5). The parts independent of $l$ cancel, and the powers of $t$ combine to

$$b_l=\int_0^1w(t)(1-t)\left[(l+1)t^l-lt^{l-1}\right]dt=-\int_0^1w(t)(1-t)\frac{d}{dt}\left[(1-t)t^l\right]dt. \tag{18}$$

The first form is a difference of two convergent beta integrals, the second of which is absent for $l=0$. With $\Gamma(1-2a)/\Gamma(-2a)=-2a$ it yields

$$b_l=-2a\,\frac{\Gamma(l+a)}{\Gamma(l+2-a)}\left[(l+1)(l+a)-l(l+1-a)\right].$$

The bracket equals $a(2l+1)$. This is the closed form in (6), and Stirling's formula for the ratio of gamma functions completes (B).

**The reduced sum.** Multiply the second form in (18) by $\rho^lP_l$ and sum over $l$. The integrands are bounded by a constant times $(2l+1)\rho^l$, so

$$\sum_{l=0}^\infty\rho^lb_lP_l=-\int_0^1w(t)(1-t)\frac{d}{dt}\left[(1-t)g(\rho t)\right]dt .$$

For $x<1$ the integrand is bounded uniformly in $\rho$, and dominated convergence lets us set $\rho=1$ in it. From $g'=(x-t)g^3$ we obtain $\frac{d}{dt}[(1-t)g]=-(1-x)(1+t)g^3$, and hence

$$-(1-t)\frac{d}{dt}\left[(1-t)g(t)\right]=(1-x)K(t).$$

By (16) and (17),

$$\lim_{\rho\to1^-}\sum_{l=0}^\infty\rho^lb_lP_l=(1-x)A=2ik(1-x)f_C .$$

Littlewood's Tauberian theorem states that a series whose terms are $O(1/l)$, and which has an Abel sum, converges to that sum. By (B) and $|P_l|\le1$, the terms $b_lP_l$ meet this condition. This proves (C), including the case $\theta=\pi$.

### What each route assumes

**Shared premises.** Both routes take the $S_l$ of (1), and with them nonrelativistic motion of spinless point charges in an unscreened Coulomb field, with $\eta$ real, nonzero and of either sign. Both use the bound $|P_l|\le1$, the standard properties of the gamma and beta functions, and the rapid decrease of the moments of a test function. Neither uses a conclusion of the other.

**The first route** needs the amplitude (2) as a candidate, which it then verifies. It rests on the recurrence (8), on Rodrigues' formula and on completeness in the space of square-integrable functions. The factor $1-x$ is what makes completeness applicable: $|f_C|$ is proportional to $1/s$ and is not integrable at $x=1$, whereas $G$ is bounded. This route introduces no damping factor and keeps $\eta$ real. It delivers uniform convergence away from the forward direction and, on dividing (11) by $|G|=2|\eta|$, the error bound

$$\left|\frac{G_N}{2ik(1-x)f_C}-1\right|\le\frac{2|\eta|\left(1+2\sqrt{1+\eta^2}\right)}{(1-x)(N+1)}. \tag{19}$$

**The second route** needs no candidate, since it produces (2) by integration. It rests on the generating function and on the analyticity of $S_l$ in $a$, and it makes no use of orthogonality or completeness. The factor $\rho^l$ is an auxiliary device that appears in neither (4) nor (7). The passage from Abel summability to ordinary convergence requires the Tauberian condition. The reduced series satisfies it, while the original series, with its unbounded terms, does not. This route adds the statement that (3) is Abel summable to $f_C$ at every angle $0<\theta\le\pi$.

**The forward direction** is excluded in both: in the first through the denominator $1-x$ of (11), in the second through the lower bound $\delta/2$ that keeps $K$ bounded. The exclusion cannot be removed from (C). At $x=1$, where every $P_l$ equals $1$, equation (9) gives

$$G_N(1)=-(N+1)(S_{N+1}-S_N)=-\frac{2a(N+1)}{N+1-a}\,S_N=-2i\eta\,N^{2i\eta}\left[1+O(1/N)\right].$$

These partial sums approach a circle of radius $2|\eta|$ and move round it with a phase $2\eta\ln N$, so they have no limit.

### Example: positrons on Li³⁺

Take a positron ($Z_1=1$) and a bare lithium nucleus ($Z_2=3$) of mass 7.014 amu, both treated as spinless point charges, at a centre-of-mass energy of 100 eV and a centre-of-mass angle of 150°. The wave number is 5.123 Å⁻¹, the Sommerfeld parameter is 1.107, and $\sigma_0$ is −0.287 rad. Equation (2) gives an amplitude of modulus 0.1158 Å and phase 2.64 rad. The cross section

$$\frac{d\sigma}{d\Omega}=|f_C|^2=\left(\frac{Z_1Z_2e^2}{16\pi\varepsilon_0E}\right)^2\frac{1}{\sin^4(\theta/2)}$$

is 0.0134 Å² per steradian.

The table lists the relative error $|f_{\rm approx}/f_C-1|$ of the original series, for which $f_{\rm approx}=F_N/2ik$, and of the reduced series, for which $f_{\rm approx}=G_N/[2ik(1-x)]$.

| $N$ | Original series | Reduced series | Bound (19) |
|---|---|---|---|
| 5 | 1.65 | 0.0606 | 0.787 |
| 20 | 3.24 | 0.00948 | 0.225 |
| 80 | 6.29 | 0.00125 | 0.0583 |

From row to row the error of the original series grows, while that of the reduced series falls and stays below the bound. By (9), the whole difference between the two approximations is the boundary term $(N+1)(S_{N+1}P_N-S_NP_{N+1})$ divided by $2ik(1-x)$.

The damped series of the second route, evaluated from (15) with $f_{\rm approx}=A_\rho/2ik$, has the following relative errors.

| $\rho$ | Damped series |
|---|---|
| 0.9 | 0.0954 |
| 0.99 | 0.00926 |
| 0.999 | 9.23 × 10⁻⁴ |

These errors fall as $\rho$ approaches $1$, in accordance with (16), and the damped series and the reduced series tend to the same complex amplitude $f_C$.